# Counting two-adsorbate patterns on a 2 by 2 cell with Burnside's lemma

## Problem

A crystal surface offers adsorption sites on a square lattice of spacing $a$. Half of them are filled with identical adsorbates, and the pattern repeats after $2a$ along both axes. The repeating cell therefore has four sites, two of them occupied. How many arrangements remain distinct once the symmetry of the bare surface is taken into account, what do they look like, and with what weights do they enter an average over all arrangements? Use the answer to find the energies of upright dipoles in every arrangement.

Each site is either empty or holds one adsorbate, and an adsorbate has no orientation within the surface plane. The bare surface has the full symmetry of the square lattice (plane group p4mm): translations by $a$ along either axis, fourfold rotations and mirrors. Two arrangements count as the same if one of these operations carries one into the other.

Write a site position as $a(x,y)$ with integers $x,y$. Because the pattern has period 2, both integers matter only modulo 2. The sites of the cell are

$$A=(0,0),\quad B=(1,0),\quad C=(0,1),\quad D=(1,1).$$

There are $\binom{4}{2}=6$ labelled arrangements: $AB$, $CD$, $AC$, $BD$, $AD$, $BC$.

## A tempting solution

Burnside's lemma says that the number of classes is the average, over the symmetry group, of the number of arrangements that each operation leaves unchanged. A square-lattice site has eight point operations: four rotations and four mirrors. Place the origin on site $A$ and apply them.

Four of the operations only change signs of coordinates. Since $-1$ and $1$ are equal modulo 2, these leave every site of the cell in place and fix all six arrangements. The other four exchange $x$ and $y$, possibly with sign changes. They swap $B$ with $C$ and leave $A$ and $D$ in place, so they fix the two arrangements $AD$ and $BC$. The average is

$$\frac{4\cdot 6+4\cdot 2}{8}=4 .$$

The four classes would be $\{AD\}$, $\{BC\}$, $\{AB,AC\}$ and $\{BD,CD\}$.

## Where it fails

The lemma and the arithmetic are sound, but the group is too small. $AD$ and $BC$ are both checkerboards, and a shift of the whole pattern by $a$ along $x$ turns one into the other. The bare surface looks the same after that shift, so the two have the same energy and are one structure. The point operations about a site do not contain the shift.

It is easily lost because the repeating cell is twice as wide as the surface's own period. A shift by $2a$ does nothing to the pattern and may be ignored. A shift by $a$ is a symmetry of the surface but can change the pattern, so it must be in the group.

## The lemma

Let a finite group $G$ act on a finite set of arrangements. For an arrangement $X$, its orbit is the set of all $gX$, and its stabilizer is the set of operations with $gX=X$. Two operations give the same result, $gX=g'X$, when $g^{-1}g'X=X$, that is, when $g'=gs$ with $s$ in the stabilizer. Each member of the orbit is thus reached by the same number of operations, and

$$|\text{orbit of }X|\;|\text{stabilizer of }X|=|G| .$$

Now count the pairs $(g,X)$ that satisfy $gX=X$ in two ways. Let $F(g)$ be the number of arrangements fixed by $g$. Then

$$\sum_{g}F(g)=\sum_X|\text{stabilizer of }X|=|G|\sum_X\frac{1}{|\text{orbit of }X|}=|G|\,N .$$

In the last step, an orbit with $n$ members contributes $n$ terms of $1/n$, hence 1, so the sum is the number $N$ of orbits. Therefore

$$N=\frac{1}{|G|}\sum_g F(g).$$

## The right group

A symmetry operation sends $\mathbf r=(x,y)$ to $M\mathbf r+\mathbf t$. Here $M$ is one of the eight point matrices and $\mathbf t$ is an integer shift. Modulo 2 there are four shifts, which makes $8\times4=32$ operations. As seen above, $M$ acts either as the identity or as the exchange of $x$ and $y$, and four matrices belong to each case. The 32 operations thus produce $2\times4=8$ different site permutations, each four times. Equal repetition does not alter an average, so the eight permutations suffice.

With $M$ acting as the identity:

- $\mathbf t=(0,0)$: every site stays.
- $\mathbf t=(1,0)$: $A\leftrightarrow B$ and $C\leftrightarrow D$.
- $\mathbf t=(0,1)$: $A\leftrightarrow C$ and $B\leftrightarrow D$.
- $\mathbf t=(1,1)$: $A\leftrightarrow D$ and $B\leftrightarrow C$.

With $M$ acting as the exchange:

- $\mathbf t=(0,0)$: $B\leftrightarrow C$, while $A$ and $D$ stay.
- $\mathbf t=(1,1)$: $A\leftrightarrow D$, while $B$ and $C$ stay.
- $\mathbf t=(1,0)$: $A\to B\to D\to C\to A$.
- $\mathbf t=(0,1)$: $A\to C\to D\to B\to A$.

These are the eight symmetries of the square with corners $A,B,D,C$. Point operations taken about the centre of the cell, rather than about a site, would have produced the same eight permutations.

## Counting the fixed arrangements

If a permutation leaves an arrangement unchanged, an occupied site must be sent to an occupied site, and so on around its cycle. Each cycle is therefore completely full or completely empty. A cycle of length $l$ contributes a factor $1+z^l$, where the power of $z$ counts adsorbates, and $F$ is the coefficient of $z^2$ in the product:

- The identity has four cycles of length 1. From $(1+z)^4$, $F=6$.
- Each of the three double swaps gives $(1+z^2)^2=1+2z^2+z^4$, so $F=2$.
- Each of the two single swaps gives $(1+z)^2(1+z^2)=1+2z+2z^2+2z^3+z^4$, so $F=2$.
- Each of the two four-cycles gives $1+z^4$, so $F=0$.

The lemma yields

$$N=\frac{6+3\cdot2+2\cdot2+2\cdot0}{8}=\frac{16}{8}=2 .$$

The same polynomials cover other fillings. For one adsorbate the coefficients of $z$ are 4 for the identity, 2 for each single swap and 0 otherwise, so $N=(4+2\cdot2)/8=1$: all sites are equivalent, as they must be.

## Naming the two classes

The lemma counts classes without describing them. For that, take the separation of the two adsorbates modulo 2. It is $(1,0)$ for $AB$ and $CD$, $(0,1)$ for $AC$ and $BD$, and $(1,1)$ for $AD$ and $BC$. A translation leaves the separation unchanged and connects the two arrangements in each pair. The exchange of axes turns $(1,0)$ into $(0,1)$ but leaves $(1,1)$ alone. The classes are

$$\text{striped: }\{AB,CD,AC,BD\},\qquad \text{checkerboard: }\{AD,BC\}.$$

In the first, every second row or column is filled and the nearest adsorbates are $a$ apart. In the second, the nearest distance is $\sqrt2\,a$. The weights in an average over the six arrangements are $4/6$ and $2/6$.

The result depends on the equivalence of the two axes. On a surface with rectangular symmetry, the matrices $M$ only change signs, and the four translations are the only permutations left. Then $N=(6+2+2+2)/4=3$, because row stripes and column stripes are different structures. If the adsorbates can point in different directions in the plane, as a fragment of a precursor molecule may, the orientation has to be part of the arrangement and this count no longer applies.

## Energies of upright dipoles

An energy that respects the surface symmetry has one value per class, so two calculations replace six. As a model, let each adsorbate carry a charge $q$ at height $h$ above a flat, grounded conductor. Its image is $-q$ at depth $h$. The electrostatic energy is half the sum of each real charge times the potential at its place. For two adsorbates a distance $r$ apart, the two cross terms are equal and their halves add up to

$$V(r)=\frac{q^2}{4\pi\varepsilon_0}\left[\frac1r-\frac{1}{\sqrt{r^2+4h^2}}\right].$$

For $h\ll r$, $1/\sqrt{r^2+4h^2}\approx(1/r)(1-2h^2/r^2)$. With $p=qh$,

$$V(r)\approx\frac{2p^2}{4\pi\varepsilon_0r^3},\qquad V_1\equiv V(a).$$

In both patterns every adsorbate has the same surroundings. Let $S=\sum(a/r)^3$ run over all neighbours of one adsorbate. Each pair is shared by two adsorbates, and the cell holds two, so the energy per cell is $2\cdot\tfrac12V_1S=V_1S$.

**Striped sum.** The neighbours lie at $(m,2n)$ in units of $a$. The adsorbate's own row gives $2\zeta(3)$, where $\zeta(s)=\sum_{k\ge1}k^{-s}$. Another row, at distance $c=2|n|$, gives $\sum_m(m^2+c^2)^{-3/2}$. Poisson summation replaces this by the sum of the Fourier transform at $2\pi k$, for all integers $k$. The $k=0$ term is

$$\int_{-\infty}^{\infty}\frac{dx}{(x^2+c^2)^{3/2}}=\frac{2}{c^2}=\frac{1}{2n^2},$$

which adds up to $\zeta(2)$ over positive and negative $n$. For $k\neq0$, start from the integral form of the modified Bessel function, $K_0(\kappa c)=\int_0^\infty\cos(\kappa x)(x^2+c^2)^{-1/2}dx$. Differentiating with respect to $c$, with $K_0'=-K_1$, gives the transform $2\kappa K_1(\kappa c)/c$. Adding both signs of $k$ and of $n$,

$$S_{\rm str}=2\zeta(3)+\zeta(2)+8\pi\sum_{n,k\ge1}\frac{k}{n}K_1(4\pi kn)=4.049 .$$

The Bessel part is only $3.2\times10^{-5}$: seen from the next filled row, a row is almost a uniform line.

**Checkerboard sum.** The adsorbates form a square lattice of spacing $\sqrt2\,a$, so $S_{\rm chk}=2^{-3/2}\sum'(m^2+n^2)^{-3/2}$, without the origin. Treat $m+in$ as a Gaussian integer. These factor uniquely into primes, up to the four units $\pm1,\pm i$. The prime above 2 has squared modulus 2. An ordinary prime $P$ of the form $4j+1$ splits into two primes of squared modulus $P$, and one of the form $4j+3$ stays prime, with squared modulus $P^2$. For $s>1$ the sum of $(m^2+n^2)^{-s}$ is therefore

$$4\,\frac{1}{1-2^{-s}}\prod_{P=4j+1}\frac{1}{(1-P^{-s})^2}\prod_{P=4j+3}\frac{1}{(1-P^{-s})(1+P^{-s})}.$$

One factor $1/(1-P^{-s})$ from every prime makes up $\zeta(s)$. The remaining factors make up $\beta(s)=1-3^{-s}+5^{-s}-\dots$. Hence

$$S_{\rm chk}=\frac{4\,\zeta(3/2)\,\beta(3/2)}{2^{3/2}}=3.194 .$$

Direct summation over a square reaching about $400a$ from the centre, with an integral for the rest, agrees with both values to within $10^{-6}$.

## Numbers for a square metal surface

Take $a=0.35$ nm, $q=0.20\,e$ and $h=0.10$ nm. Then $p=3.20\times10^{-30}$ C m and $V_1=0.0269$ eV. The energies per cell are

$$E_{\rm str}=0.02687\times4.049=0.109\ \text{eV},\qquad E_{\rm chk}=0.02687\times3.194=0.086\ \text{eV}.$$

The checkerboard is lower by 0.023 eV, or $3.7\times10^{-21}$ J, per cell. The equally weighted mean over the six arrangements is $(4\times0.1088+2\times0.0858)/6=0.101$ eV. Giving each class weight one half would put too much weight on the checkerboard.

Three changes show how far the difference depends on the model. Each is made alone, with the other settings held fixed:

- **Range.** If only adsorbates at distances $a$ and $\sqrt2\,a$ are counted, $S$ becomes 2 for stripes and $4/2^{3/2}$ for the checkerboard. The difference drops to 0.016 eV, 32% below the full sum.
- **Height.** Here $2h/a$ is 0.57, which is not small. The full image expression for $V(r)$ gives 0.016 eV, 29% below the point-dipole value.
- **Depolarization.** Neighbouring dipoles weaken each other. Let $\alpha=4\pi\varepsilon_0\alpha_v$ be the polarizability of an adsorbate on the surface, with the effect of its own image already included, $p'$ the reduced dipole and $K=2S/(4\pi\varepsilon_0a^3)$. The energy per adsorbate, $(p'-p)^2/2\alpha+Kp'^2/2$, is lowest at $p'=p/(1+\alpha K)$, where it equals $Kpp'/2$. The cell energy becomes $V_1S/(1+2\alpha_vS/a^3)$. This still rises with $S$, so the order of the patterns stays. For a rough $\alpha_v=0.001$ nm³, the dipoles fall to 84% (striped) and 87% (checkerboard) of $p$, and the difference to 0.017 eV, 27% lower.

The spacing is a rough value for the (100) surface of fcc lead, whose fourfold hollow sites form a square lattice when the surface is not reconstructed. The charge and height are model choices and describe no particular adsorbate. Half filling means 4.1 adsorbates per nm². Neighbours in a stripe are only 0.35 nm apart, so direct chemical forces between them may matter. The model omits these, as it does forces carried by the substrate. A striped cell contains two nearest-neighbour pairs and a checkerboard cell none. An extra attraction of more than $0.02298/2\approx0.011$ eV per such pair, with all else unchanged, would make stripes the lower of these two patterns. Larger cells allow others: in a 4 by 4 cell, a pattern with half as many nearest-neighbour pairs as the stripes lies below both for attractions between about 0.0112 and 0.0118 eV. The symmetry count survives such a change; the energetic preference does not.

## What the small cell cannot show

At 300 K, $k_BT=0.0259$ eV, and the difference per cell is $0.89\,k_BT$. This ratio does not give the populations of extended patterns, since turning a large checkerboard region into stripes costs 0.023 eV for every cell in it. Local departures from order matter more, and a period of $2a$ excludes them.

A 4 by 4 cell with eight adsorbates has 12870 labelled arrangements in 153 classes. In the point-dipole model the checkerboard is the lowest of them. The next pattern lies 0.044 eV higher, or $1.7\,k_BT$, and has one adsorbate moved to an empty site. All empty sites of a checkerboard feel the same potential from the full pattern, but the moved adsorbate no longer repels from its old place. That removes most energy when the old place is nearest, so the cheapest move is to a neighbouring site. Two checkerboards, eight adsorbates and four neighbouring vacancies give $2\cdot8\cdot4=64$ such arrangements, the number found by enumeration. These values belong to point dipoles. With the full image expression for $V(r)$ the checkerboard stays lowest, but the next pattern is a different one, with eight arrangements, about 0.03 eV ($1.2\,k_BT$) higher. Depolarization alone keeps the 64 single moves and lowers their cost to 0.031 eV.

At 300 K each of these 64 arrangements has the Boltzmann weight $e^{-1.7}\approx0.18$ relative to one checkerboard. Together they outweigh the two checkerboards almost six to one, and patterns of higher energy add to this. The checkerboard is the pattern of lowest energy in the 4 by 4 cell, but at 300 K the two checkerboards carry only about 1% of the Boltzmann weight of all 12870 arrangements, and the 64 single moves about 5%. How much order a large surface keeps cannot be read from these weights, because the number of possible displacements grows with the cell. That question needs a simulation with larger cells. Monte Carlo runs of the point-dipole model in 8 by 8 and 16 by 16 cells keep the checkerboard order at 90 K, lose most of it by 120 K, and show no long-range order at 300 K. The two classes are thus a complete list for the 2 by 2 cell, but not for the half-covered surface. The numerical output below gives the values in more detail.

## Table of computed values

```
labelled arrangements of two adsorbates: 6
operations, distinct permutations: 32 8
cycle lengths (1, 1, 1, 1) permutations: 1 fixed by each: 6
cycle lengths (1, 1, 2) permutations: 2 fixed by each: 2
cycle lengths (2, 2) permutations: 3 fixed by each: 2
cycle lengths (4,) permutations: 2 fixed by each: 0
sum of fixed counts over distinct permutations: 16
classes by Burnside: 2
members striped, checkerboard: 4 2
classes, rectangular surface: 3
classes, point operations about a site only: 4
classes for 0,1,2,3,4 adsorbates: [1, 1, 2, 1, 1]
site spacing a: 0.35 nm
charge: 0.20 e; height: 0.10 nm
dipole p: 3.2044e-30 C m
adsorbate density: 4.082 per nm^2
pair energy V1: 0.02687 eV
Bessel part of striped sum: 3.189e-05
S striped: 4.04908
S checkerboard: 3.19387
energy striped: 0.10879 eV per 2x2 cell
energy checkerboard: 0.08581 eV per 2x2 cell
difference striped - checkerboard: 0.02298 eV per 2x2 cell
same difference: 3.6815e-21 J per 2x2 cell
mean over six arrangements: 0.10113 eV per 2x2 cell
difference, two neighbour shells only: 0.01574 eV
difference, finite dipole height: 0.01632 eV
polarizability volume: 0.0010 nm^3
dipole left, striped: 0.8411 of p
dipole left, checkerboard: 0.8703 of p
difference with depolarization: 0.01682 eV
attraction per neighbour pair for reversal: 0.01149 eV
temperature: 300 K; thermal energy kT: 0.02585 eV
difference / kT: 0.889
4x4 cell, 8 adsorbates, labelled arrangements: 12870
4x4 cell, operations: 128
4x4 cell, symmetry classes: 153
4x4 cell, next pattern above checkerboard: 0.04386 eV
4x4 cell, arrangements at that energy: 64
4x4 cell, adsorbates off the checkerboard there: [1]
4x4 cell, next-pattern energy / kT: 1.697
```
